\section*{Spin pumping by a thin ferromagnet: reflection minus transmission mixing conductance}

\section{A film that does not absorb all transverse spin}

A ferromagnetic film, about one nanometre thick, lies between two normal metals. Its magnetization precesses, and angular momentum leaves through both leads. An electron entering with spin transverse to the magnetization is a superposition of the two spin states of the film. Their wavenumbers differ, so the spin turns as the electron crosses. In a thick film, paths of different obliquity turn by different angles and their transverse spin averages out. In a film thinner than the coherence length
\begin{equation}
\lambda_c=\frac{\pi}{k_\uparrow-k_\downarrow},
\label{lambda}
\end{equation}
with $k_{\uparrow,\downarrow}$ the normal-incidence wavenumbers inside the film, much of it emerges on the far side. How does this transmitted spin enter the damping?

Let $\mathbf m(t)$ be the unit vector along the spin of the film, opposite to its magnetic moment. Up and down mean spin along $+\mathbf m$ and $-\mathbf m$. Lead $L$ has $M$ channels per spin. For spin $s$, $r^s_{mn}$ is the reflection amplitude from channel $n$ to $m$ of $L$, and $t'^s_{mn}$ the transmission amplitude from channel $n$ of $R$ to $m$ of $L$, all normalized to unit flux. Define
\begin{align}
g&=\sum_{mn}\left(\delta_{mn}-r^\uparrow_{mn}r^{\downarrow*}_{mn}\right),&
t&=\sum_{mn}t'^\uparrow_{mn}t'^{\downarrow*}_{mn},&
A&=g-t .
\label{defs}
\end{align}
The result to be derived is the spin angular momentum pumped into $L$ per unit time,
\begin{equation}
\boxed{\ \mathbf I=\frac{\hbar}{4\pi}\left[\mathrm{Re}A\;\mathbf m\times\dot{\mathbf m}+\mathrm{Im}A\;\dot{\mathbf m}\right]\ }
\label{main}
\end{equation}
The first term is damping-like, so the damping is set by $\mathrm{Re}(g-t)$. Lead $R$ follows by exchanging the leads.

Scattering is elastic and coherent, the film has no spin--orbit coupling, both leads have the same equilibrium distribution $f(E)$, and spin sent into a lead does not return. The current is the outgoing minus the incoming flux; spatially oscillating interference between the two near the film is not counted. Nothing here requires a thin film: thinness makes $t$ matter.

\section{First derivation: slowly varying scattering}

Without spin--orbit coupling the scattering matrix for frozen $\mathbf m$ is
\begin{equation}
S=S_\uparrow u_\uparrow+S_\downarrow u_\downarrow,\qquad
u_{\uparrow,\downarrow}=\tfrac12(1\pm\boldsymbol\sigma\cdot\mathbf m),
\label{S}
\end{equation}
where the unitary matrices $S_\uparrow,S_\downarrow$ act on the channels of both leads.

When $\mathbf m$ moves, outgoing amplitudes are $b(t_1)=\int S(t_1,t_2)a(t_2)\,dt_2$. The outgoing distribution is the operator product $S\star f\star S^\dagger$. Describe each operator by its dependence on mean time and energy. Since energy is represented by $i\hbar\partial_t$, time and energy have commutator $-i\hbar$, and to first order in time derivatives
\begin{equation}
X\star Y=XY-\frac{i\hbar}{2}\left(\partial_tX\,\partial_EY-\partial_EX\,\partial_tY\right).
\end{equation}
Outgoing states are as complete as incoming ones, so $S\star S^\dagger=1$. Therefore
\begin{equation}
S\star f\star S^\dagger=f+(S\star f-f\star S)\star S^\dagger .
\end{equation}
Because $f$ is a number independent of time, the two products in the bracket are $Sf-\frac{i\hbar}{2}f'\dot S$ and $fS+\frac{i\hbar}{2}f'\dot S$. Their difference is $-i\hbar f'\dot S$. The bracket is already first order, so the frozen $S$ suffices in it. Subtracting the incoming $f$ and integrating over energy with the flux factor $dE/2\pi\hbar$ gives the excess flux matrix
\begin{equation}
\rho=\frac{i}{2\pi}\int dE\,(-f')\,\dot SS^\dagger .
\label{rho}
\end{equation}
No current remains at zero frequency. The average with weight $-f'$ is understood below. Each electron carries spin $\hbar\boldsymbol\sigma/2$, hence
\begin{equation}
\mathbf I=\frac{\hbar}{2}\mathrm{Tr}_L[\boldsymbol\sigma\rho]
=\frac{i\hbar}{4\pi}\mathrm{Tr}_L[\boldsymbol\sigma\dot SS^\dagger].
\label{trace}
\end{equation}

It remains to do the spin algebra. From \eqref{S}, $\dot S=\frac12(S_\uparrow-S_\downarrow)\,\boldsymbol\sigma\cdot\dot{\mathbf m}$. Let $\mathrm{tr}_L$ sum over the channels of $L$ but not over spin. Unitarity gives $\mathrm{tr}_LS_sS_s^\dagger=M$, while
\begin{equation}
C\equiv\mathrm{tr}_LS_\uparrow S_\downarrow^\dagger
=\sum_{mn}r^\uparrow_{mn}r^{\downarrow*}_{mn}
+\sum_{mn}t'^\uparrow_{mn}t'^{\downarrow*}_{mn}=M-A .
\label{C}
\end{equation}
This is where transmission enters: an outgoing wave in $L$ may have started in either lead. Now $\mathrm{tr}_L(S_\uparrow-S_\downarrow)S_\uparrow^\dagger=M-C^*=A^*$ and $\mathrm{tr}_L(S_\uparrow-S_\downarrow)S_\downarrow^\dagger=C-M=-A$, so
\begin{align}
\mathrm{tr}_L\dot SS^\dagger
&=\tfrac12\,\boldsymbol\sigma\cdot\dot{\mathbf m}\,
(A^*u_\uparrow-Au_\downarrow)\nonumber\\
&=\tfrac12\,\boldsymbol\sigma\cdot\dot{\mathbf m}\,
(-i\,\mathrm{Im}A+\mathrm{Re}A\,\boldsymbol\sigma\cdot\mathbf m).
\end{align}
Since $\mathbf m\cdot\dot{\mathbf m}=0$, we have $(\boldsymbol\sigma\cdot\dot{\mathbf m})(\boldsymbol\sigma\cdot\mathbf m)=i\boldsymbol\sigma\cdot(\dot{\mathbf m}\times\mathbf m)=-i\boldsymbol\sigma\cdot(\mathbf m\times\dot{\mathbf m})$. With $\mathrm{Tr}[\boldsymbol\sigma\,\boldsymbol\sigma\cdot\mathbf v]=2\mathbf v$, the full trace is
\begin{equation}
\mathrm{Tr}_L[\boldsymbol\sigma\dot SS^\dagger]
=-i\left[\mathrm{Re}A\,\mathbf m\times\dot{\mathbf m}
+\mathrm{Im}A\,\dot{\mathbf m}\right].
\end{equation}
Multiplication by $i\hbar/4\pi$ gives \eqref{main}.

\section{Second derivation: a static magnet in a rotating frame}

Let $\mathbf m$ precess steadily about $\hat{\mathbf z}$ at angular frequency $\omega$. Write $\psi=e^{-i\omega t\sigma_z/2}\psi_{\rm rot}$. The rotating wavefunction obeys the time-independent Hamiltonian
\begin{equation}
H_{\rm rot}=H(0)-\tfrac12\hbar\omega\sigma_z .
\end{equation}
A rotating-frame state of energy $\varepsilon$ and spin $\sigma_z=\pm1$ has laboratory energy $\varepsilon\pm\hbar\omega/2$. Its occupation is set by that energy:
\begin{equation}
f(\varepsilon+\tfrac12\hbar\omega\sigma_z)
\simeq f(\varepsilon)+\tfrac12\hbar\omega f'(\varepsilon)\sigma_z .
\label{occupation}
\end{equation}
As $f'<0$, spin down is overfilled. The static magnet is thus bathed from both sides in spin accumulation $-\hbar\omega\hat{\mathbf z}$.

The term $f(\varepsilon)$ gives no net flux, by unitarity. In the second term $S$ may be taken at zero frequency. At $t=0$, when the frames coincide,
\begin{equation}
\mathbf I=-\frac{\hbar\omega}{8\pi}
\mathrm{Tr}_L\left[\boldsymbol\sigma(S\sigma_zS^\dagger-\sigma_z)\right].
\label{rotcurrent}
\end{equation}
Split the rotation vector as $\omega\hat{\mathbf z}=\mathbf m(\omega\hat{\mathbf z}\cdot\mathbf m)+\mathbf v$. The identity $\mathbf m\times(\omega\hat{\mathbf z}\times\mathbf m)=\omega\hat{\mathbf z}-\mathbf m(\omega\hat{\mathbf z}\cdot\mathbf m)$ shows that $\mathbf v=\mathbf m\times\dot{\mathbf m}$.

For the part along $\mathbf m$, $\mathrm{tr}_LS(\boldsymbol\sigma\cdot\mathbf m)S^\dagger=M(u_\uparrow-u_\downarrow)=M\boldsymbol\sigma\cdot\mathbf m$, which the subtraction cancels. For the transverse part, $u_\uparrow\boldsymbol\sigma\cdot\mathbf v=\boldsymbol\sigma\cdot\mathbf v\,u_\downarrow$, so that
\begin{align}
\mathrm{tr}_LS(\boldsymbol\sigma\cdot\mathbf v)S^\dagger
&=(Cu_\uparrow+C^*u_\downarrow)\boldsymbol\sigma\cdot\mathbf v\nonumber\\
&=(\mathrm{Re}C+i\,\mathrm{Im}C\,\boldsymbol\sigma\cdot\mathbf m)
\boldsymbol\sigma\cdot\mathbf v\nonumber\\
&=\mathrm{Re}C\,\boldsymbol\sigma\cdot\mathbf v
-\mathrm{Im}C\,\boldsymbol\sigma\cdot(\mathbf m\times\mathbf v).
\end{align}
Insert $C=M-A$ and subtract $M\boldsymbol\sigma\cdot\mathbf v$. The remainder is $-\mathrm{Re}A\,\boldsymbol\sigma\cdot\mathbf v+\mathrm{Im}A\,\boldsymbol\sigma\cdot(\mathbf m\times\mathbf v)$. Tracing with $\boldsymbol\sigma$ doubles the vectors, and \eqref{rotcurrent} becomes
\begin{equation}
\mathbf I=\frac{\hbar}{4\pi}
\left[\mathrm{Re}A\,\mathbf v-\mathrm{Im}A\,\mathbf m\times\mathbf v\right].
\end{equation}
Since $\mathbf m\times(\mathbf m\times\dot{\mathbf m})=-\dot{\mathbf m}$, this is again \eqref{main}. The origin of time was arbitrary.

\section{What each derivation assumes}

The first derivation allows any smooth, slow motion of $\mathbf m$. It needs $S$ to vary little over an energy $\hbar\omega$. Equation \eqref{trace} survives spin--orbit coupling inside the film if the leads conserve spin; the decomposition \eqref{S}, and hence \eqref{main}, does not.

The second assumes steady precession about a fixed axis and spin-rotation symmetry of everything except the exchange field. Terms that break spin-rotation symmetry about the precession axis would make $H_{\rm rot}$ depend on time. In return, the scattering problem is static before any expansion in $\omega$. Both derivations assume equal lead distributions and no returning spin.

The static problem permits a finite-frequency test by direct two-component wave matching. Take normal incidence at 3 eV on an asymmetric stack: 0.8 nm with potentials $-0.5$ eV (up) and 1.5 eV (down), then a 0.3 nm nonmagnetic layer at 2 eV, with a cone angle of 0.7 rad. At $\hbar\omega=2$ meV the matching gives a damping coefficient of 1.672 in $L$, against $\mathrm{Re}(g-t)=0.973+0.702=1.675$. Reflection alone would give 0.973. The largest error among the three spin components in both leads, in units of $\hbar\omega/4\pi$, falls from $2.4\times10^{-2}$ at 20 meV to $2.3\times10^{-3}$ at 2 meV, as expected of a first-order result.

\section{Damping, positivity and limits}

Let the film have total spin $S_{\rm tot}$ and gyromagnetic ratio $\gamma>0$. A field $\mathbf B$ turns its spin direction at the rate $\gamma\mathbf B\times\mathbf m$. Subtracting the angular momentum lost to both leads gives
\begin{align}
(1+\beta)\dot{\mathbf m}+\alpha\,\mathbf m\times\dot{\mathbf m}
&=\gamma\mathbf B\times\mathbf m,\\
\alpha=\frac{\hbar\,\mathrm{Re}(A_L+A_R)}{4\pi S_{\rm tot}},\qquad
\beta&=\frac{\hbar\,\mathrm{Im}(A_L+A_R)}{4\pi S_{\rm tot}} .
\label{alpha}
\end{align}
Take the scalar product with $\mathbf m\times\dot{\mathbf m}$. The left side is $\alpha|\dot{\mathbf m}|^2$ and the right side is $-\gamma\mathbf B\cdot\dot{\mathbf m}$. The field energy $\gamma S_{\rm tot}\mathbf B\cdot\mathbf m$ therefore changes at the rate $-S_{\rm tot}\alpha|\dot{\mathbf m}|^2$: positive $\alpha$ is damping. The imaginary part rescales the precession rate, and the Gilbert constant is $\alpha/(1+\beta)$.

The sign of $\mathrm{Re}A$ follows from unitarity, $\sum_{mn}(|r^s_{mn}|^2+|t'^s_{mn}|^2)=M$ for each spin:
\begin{equation}
\mathrm{Re}A=\tfrac12\sum_{mn}
\left(|r^\uparrow_{mn}-r^\downarrow_{mn}|^2
+|t'^\uparrow_{mn}-t'^\downarrow_{mn}|^2\right)\ge0 .
\label{positive}
\end{equation}
Also $|C|\le M$ by the Cauchy--Schwarz inequality, so $\mathrm{Re}A\le2M$. If the exchange splitting vanishes, \eqref{positive} vanishes too. Yet $g=M-\sum|r|^2=\sum|t'|^2$ stays finite. Using $g$ alone would make a nonmagnetic layer pump spin; subtracting $t$ removes this.

For a very thin free-electron film, each spin sees a weak barrier of strength $V_sd$. At normal wavenumber $k$ in the lead, the difference between the up and down amplitudes then has magnitude $m_e|V_\downarrow-V_\uparrow|d/\hbar^2k$, both in reflection and in transmission. Equation \eqref{positive} gives, per area,
\begin{equation}
\mathrm{Re}A\simeq\int\frac{k\,dk}{2\pi}
\left(\frac{m_e(V_\downarrow-V_\uparrow)d}{\hbar^2k}\right)^2 .
\end{equation}
The integral is cut off at grazing incidence, where the barrier ceases to be weak, at $k$ proportional to $d$. Thus $\mathrm{Re}A\propto d^2\ln(1/d)$. As $S_{\rm tot}\propto d$, the pumped damping vanishes when $d\to0$, but only as $d\ln(1/d)$: in the model below $\alpha$ is still 0.029 at 0.05 nm, well under one atomic layer.

For a thick film with weak interface reflection away from grazing incidence, $t\simeq\int(k\,dk/2\pi)\,e^{i\varphi}$, taken up to $k=k_F$ over the channels that propagate in the film for both spins, where $\varphi=(k_{\uparrow z}-k_{\downarrow z})d$ and $k_F$ is the Fermi wavenumber of the leads. Since $dk_{sz}/dk=k/k_{sz}$, at normal incidence $|d\varphi/dk|=k_Fd(k_\uparrow-k_\downarrow)/(k_\uparrow k_\downarrow)$. Keep only waves that cross the film once. The grazing end of the integral then contributes at higher order in $1/d$, because transmission is suppressed there. Integration by parts gives the leading term, from the endpoint $k=k_F$:
\begin{equation}
|t|\simeq\frac{k_\uparrow k_\downarrow}{2\pi(k_\uparrow-k_\downarrow)d}.
\label{endpoint}
\end{equation}
This part of the transmission dies as $1/d$, not exponentially. Waves reflected back and forth add a part that falls only as $d^{-1/2}$. It comes from the obliquity at which $k_{\uparrow z}=3k_{\downarrow z}$, where the phase $(3k_{\uparrow z}-k_{\downarrow z})d$ of an up wave crossing three times and a down wave crossing once is stationary. Two weak reflections make it small: in the model below it is under 1\% of $|t|$ at 60 nm. Both parts vanish for large $d$, and $A$ tends to $g$. At 60 nm, in the model below, \eqref{endpoint} gives 0.222 nm$^{-2}$, and the full integral agrees with it to within 1\%.

\section{A cobalt-like film between copper-like leads}

Take free electrons with a Fermi energy of 7 eV in the leads and film potentials of $-0.5$ eV (up) and 1.5 eV (down). The magnetization is $M_s=1.4\times10^6$ A/m and the $g$-factor is 2. The lead energy and the magnetization are rough values for copper and cobalt; the film potentials are illustrative. The magnetization is a separate input: free electrons in these potentials would carry only about $0.16\times10^6$ A/m, and the rest is left to the $d$ electrons, which the model omits. The wavenumbers are $k_\uparrow=14.03$ and $k_\downarrow=12.01$ nm$^{-1}$, so $\lambda_c=1.56$ nm. Each lead has 14.6 channels per nm$^2$ and spin. Conductances below are per area, in units of $e^2/h$. Only $d$ varies in the table, and the leads are ideal sinks.

\begin{center}
\begin{tabular}{cccccc}
$d$ & $\mathrm{Re}\,g$ & $\mathrm{Re}\,t$ & $\mathrm{Re}\,A$ & $\alpha$ & $\alpha$ from $g$\\
nm & nm$^{-2}$ & nm$^{-2}$ & nm$^{-2}$ & & alone\\ \hline
0.2 & 14.8 & 10.0 & 4.8 & 0.050 & 0.156\\
0.4 & 14.0 & 3.7 & 10.3 & 0.054 & 0.074\\
1.0 & 14.4 & $-7.3$ & 21.7 & 0.046 & 0.030\\
2.0 & 14.4 & 1.7 & 12.8 & 0.013 & 0.015\\
20 & 14.5 & $-0.4$ & 14.9 & 0.0016 & 0.0015
\end{tabular}
\end{center}

With $S_{\rm tot}=M_sd/\gamma$ per area and $\gamma\hbar=2\mu_B$, the 1 nm film has
\begin{equation}
\alpha=\frac{2\mu_B\,(2\,\mathrm{Re}A)}{4\pi M_sd}
=\frac{(1.855\times10^{-23})(2\times21.67\times10^{18})}
{4\pi(1.4\times10^6)(10^{-9})}=0.046 ,
\end{equation}
in SI units. Transmission raises the damping by half here, but cuts it to a third at 0.2 nm. The sign follows from the spin rotation. At normal incidence the phase is $(14.03-12.01)\times1.0\simeq2.0$ rad, beyond $\pi/2$, so the transmitted spin has a component opposite to the incident one. Oblique propagating paths turn further, because $k_{\uparrow z}^2-k_{\downarrow z}^2$ is fixed while $k_{\uparrow z}+k_{\downarrow z}$ falls. Only about 6\% of the channels, close to the angle at which the down wave ceases to propagate in the film, turn beyond $3\pi/2$. The 21\% that are evanescent for down spin contribute little, so the sum stays negative.

For circular precession at fixed frequency, the resonance denominator contains $\gamma B-(1+\beta)\omega$ and the imaginary term $\alpha\omega$. The full linewidth in field is therefore $2\alpha\omega/\gamma$, about 33 mT at 10 GHz. Combining the Gilbert constant $\alpha/(1+\beta)$ with the unrenormalized $\gamma$ would make it 0.5\% larger. At a $5^\circ$ cone the dc spin current per lead, $(\hbar/4\pi)\mathrm{Re}A\,\omega\sin^2\theta$, corresponds to a charge current density of $2.6\times10^8$ A/m$^2$ after multiplication by $2e/\hbar$. Circular precession requires the film to be saturated along its normal against the demagnetizing field $\mu_0M_s=1.76$ T, which puts the 10 GHz resonance near 2.1 T. With the field in the plane the resonance lies near 0.07 T and has the same linewidth, but the orbit is elliptical, and for the same largest angle the dc current is only about a fifth as large.

\section{Leads that return spin, and real films}

Real leads return some spin. Let equal accumulations $\boldsymbol\mu$, transverse to $\mathbf m$, arrive from both leads. The rotating-frame calculation applies with $-\hbar\mathbf v$ replaced by $\boldsymbol\mu$, so the total damping-like drive is $\hbar\mathbf m\times\dot{\mathbf m}-\boldsymbol\mu$. In the transverse plane, represent $\hbar\mathbf m\times\dot{\mathbf m}$ by $p$, the incoming accumulation by $x$, and the net current, times $4\pi$, by $J=A(p-x)$; replacing $A$ by $A^*$ leaves the real part of the answer unchanged. The outgoing accumulation is $x+J/M$, and its mean with the incoming one is $x+J/2M$. A diffusive lead of conductivity $\sigma$ and spin-diffusion length $\lambda$ carries spin current $\hbar\sigma\mu/4e^2\lambda$, so $J=G(x+J/2M)$ with $G=h\sigma/2e^2\lambda$. Eliminating $x$ gives $J=A_{\rm eff}\,p$ with
\begin{equation}
\frac1{A_{\rm eff}}=\frac1A-\frac1{2M}+\frac1G .
\end{equation}
This holds for a symmetric film and leads that relax fast compared with the precession.

For the 1 nm film, platinum-like sinks ($4\times10^6$ S/m, 2 nm, rough) have $G=25.8$ nm$^{-2}$ and lower $\alpha$ to 0.042. This value is only indicative: with the channel density used here, that conductivity implies a mean free path of 2.65 nm, longer than the spin-diffusion length, whereas the diffusive formula needs it to be much shorter. Thick copper alone ($5\times10^7$ S/m, 300 nm, rough) has $G=2.2$ nm$^{-2}$ and lowers it to 0.0044, a factor of ten. In this static estimate, copper passes spin on but is a poor sink. Fast relaxation is only marginal here: with the free-electron diffusion constant these inputs give a spin lifetime of about 5 ps, so $\omega\tau\approx0.3$ at 10 GHz, which shifts $\alpha$ by under 2\%.

The electronic structure is the other large uncertainty. Doubling the exchange splitting to 4 eV, with the up potential and thickness fixed, lowers $\mathrm{Re}A$ from 21.7 to 11.7 nm$^{-2}$. Cobalt has $d$ bands at the Fermi level, which this model omits, so neither the sign nor the size of $t$ at 1 nm should be carried over to a real film. The 0.2 nm entry is about one atomic layer, where a uniform potential is a caricature. Smaller corrections are a thickness spread of 0.14 nm rms (weights 1/4, 1/2, 1/4 at 0.8, 1.0 and 1.2 nm), which changes $\mathrm{Re}A$ by 2\%, and thermal smearing at 300 K, which changes it by about 0.002\%. The latter does not include phonons or magnons. Spin--orbit coupling and interface disorder are not sized here.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Rotating-frame test: normal incidence, energy 3.0 eV
 layers (V_up eV, V_dn eV, nm): [(-0.5, 1.5, 0.8), (2.0, 2.0, 0.3)]  cone 0.7 rad
 lead L: Re g 0.9733, Re t -0.7016, Re(g-t) 1.6749, exact 1.6724
 lead R: Re g 0.8716, Re t -0.7016, Re(g-t) 1.5732, exact 1.5724
 largest error at 20 meV: 2.35e-02, at 2 meV: 2.33e-03
Example inputs: Fermi energy 7.0 eV, V_up -0.5 eV, V_dn 1.5 eV
 magnetization 1.40e+06 A/m, g factor 2.0, film 1.0 nm
k_F 13.555, k_up 14.030, k_dn 12.015 1/nm
Transverse coherence length 1.559 nm
Channels per area and spin 14.621 1/nm^2
d (nm) | Re g | Re t | Re A | Im A (1/nm^2) | alpha | alpha, g only
   0.2 |  14.790 |  10.010 |   4.780 |  -6.812 | 0.05040 | 0.15593
   0.4 |  14.008 |   3.673 |  10.335 |  -9.821 | 0.05448 | 0.07384
   1.0 |  14.403 |  -7.265 |  21.668 |  -2.381 | 0.04569 | 0.03037
   1.5 |  14.598 |  -4.419 |  19.017 |   4.737 | 0.02673 | 0.02052
   2.0 |  14.447 |   1.685 |  12.762 |   5.299 | 0.01345 | 0.01523
   3.0 |  14.484 |   2.354 |  12.130 |  -2.679 | 0.00853 | 0.01018
   6.0 |  14.522 |   1.377 |  13.145 |  -1.185 | 0.00462 | 0.00510
  20.0 |  14.497 |  -0.377 |  14.874 |   0.937 | 0.00157 | 0.00153
Mesh shift of A at main thickness 1.8e-15 1/nm^2
No splitting (both 1.5 eV): g 10.6826, t 10.6826, |g-t| 1.9e-17 1/nm^2
|t| at 60.0 nm: 0.2202, endpoint law 0.2219 1/nm^2
Main film: alpha 0.04569, beta -0.00502, Gilbert 0.04592
Full linewidth at 10 GHz: 32.808 mT
dc spin current per lead, 5.0 deg cone, as charge current (2e/hbar): 2.637e+08 A/m^2
Neglected effects at the main thickness:
 300 K: Re A changes by -0.0015 %
 photon energy / exchange splitting 2.07e-05
 thickness spread +-0.2 nm: Re A 21.297 1/nm^2
 exchange splitting doubled to 4.0 eV: Re A 11.679 1/nm^2
 Pt sink (4e+06 S/m, 2.0 nm): G 25.81, Re A_eff 19.746 1/nm^2, alpha 0.04164
 thick Cu sink (5e+07 S/m, 300.0 nm): G 2.15, Re A_eff 2.099 1/nm^2, alpha 0.00443
\end{verbatim}
